# Resistance versus length in a nondegenerate quasi-ballistic two-dimensional channel: a numerical check

```python
# Result under test: for nondegenerate 2D carriers with backscattering mean free
# path lambda = lambda0*E/kT, the two-stream model gives a resistance R(L) whose
# initial slope is 3 times its long-channel slope; the long-channel line
# extrapolates to 5/3 of the ballistic resistance R_b.
# Symbols: x = E/kT, l = L/lambda0, r = R/R_b, s = exponent in lambda ~ E**s.
# With all angles resolved (isotropic scattering) the factor 3 becomes 3*pi^2/8.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfcx, gamma, gammaincc

pi = np.pi


def thermal_average(func, breaks=()):
    """Average over ballistic current weight, using x = u*u."""
    points = [b for b in breaks if 0 < b < 8]
    return quad(lambda u: 4/np.sqrt(pi)*u*u*np.exp(-u*u)*func(u*u),
                0, 8, points=points or None, limit=300,
                epsabs=0, epsrel=1e-10)[0]


def excess(l, s=1.0):
    """r - 1 from the energy integrals, without subtracting near-equal numbers."""
    u0 = l**(0.5/s) if s > 0 else 1.0
    breaks = (u0, 10*u0)
    lost = thermal_average(lambda x: l/(x**s + l), breaks)
    passed = thermal_average(lambda x: x**s/(x**s + l), breaks)
    return lost/passed


def closed_r(l):
    return 1/(1 - 2*l + 2*np.sqrt(pi)*l**1.5*erfcx(np.sqrt(l)))


def closed_slope(l):
    dg = -2 - 2*l + np.sqrt(pi*l)*(3 + 2*l)*erfcx(np.sqrt(l))
    return -dg*closed_r(l)**2


# Two-stream transmission at one energy, from the flux differential equations.
for ratio in (0.1, 1.0, 7.0):
    m = expm(ratio*np.array([[-1.0, 1.0], [-1.0, 1.0]]))
    back = -m[1, 0]/m[1, 1]
    transmission = m[0, 0] + m[0, 1]*back
    assert abs(transmission - 1/(1 + ratio)) < 1e-12

# Closed form, slope and short-channel correction against energy integrals.
for l in (0.01, 0.2, 1.0, 5.0):
    assert abs(closed_r(l) - 1 - excess(l)) < 1e-8
    step = 1e-3*l
    numeric = (excess(l + step) - excess(l - step))/(2*step)
    assert abs(numeric - closed_slope(l)) < 1e-5
l = 1e-6
assert abs((excess(l)/l - 2)/np.sqrt(l) + 2*np.sqrt(pi)) < 0.02


def slopes(s):
    first = excess(1e-8, s)/1e-8
    last = (excess(2e4, s) - excess(1e4, s))/1e4
    return first, last


ratios = {}
for s in (0.0, 0.5, 1.0):
    first, last = slopes(s)
    ratios[s] = first/last
    expected = gamma(1.5 + s)*gamma(1.5 - s)/gamma(1.5)**2
    assert abs(ratios[s] - expected) < 2e-3
first, last = slopes(1.0)
intercept = 1 + excess(1e4) - 1e4*last
assert abs(first - 2) < 1e-3 and abs(last - 2/3) < 1e-6
assert abs(intercept - 5/3) < 1e-3
# For s = 3/2 the initial slope grows as a logarithm instead of converging.
growth = excess(1e-8, 1.5)/1e-8 - excess(1e-6, 1.5)/1e-6
assert abs(growth - 4/(3*np.sqrt(pi))*np.log(100)) < 0.02

# Concavity, and monotonic bounded excess over simple addition.
grid = np.logspace(-4, 3, 45)
values = np.array([excess(l) for l in grid])
secants = np.diff(values)/np.diff(grid)
missing = values - 2*grid/3
assert np.all(np.diff(secants) < 0)
assert np.all(np.diff(missing) > 0) and missing[0] > 0 and missing[-1] < 2/3

# Angle-resolved isotropic scattering: thin layer, then repeated doubling.
# Thickness tau is L divided by the isotropic path ell = 2*lambda/pi.
n_angle = 64
cosine = np.cos((np.arange(n_angle) + 0.5)*pi/(2*n_angle))
eye = np.eye(n_angle)
mix = np.ones((n_angle, n_angle))/(2*n_angle)
scatter = np.block([[eye - mix, -mix], [-mix, eye - mix]])
log_tau = np.arange(-16, 9)
kernel = 2.0**log_tau[0]*scatter/np.tile(cosine, 2)[:, None]
big_eye = np.eye(2*n_angle)
layer = np.linalg.solve(big_eye + kernel/2, big_eye - kernel/2)
trans, refl = layer[:n_angle, :n_angle], layer[n_angle:, :n_angle]
reduced, inverse_t = [], []
for power in log_tau:
    flux_t = cosine @ trans.sum(axis=1)/cosine.sum()
    flux_r = cosine @ refl.sum(axis=1)/cosine.sum()
    assert abs(flux_t + flux_r - 1) < 1e-6
    reduced.append(flux_r/flux_t/2.0**power)
    inverse_t.append(1/flux_t)
    inner = np.linalg.solve(eye - refl @ refl, trans)
    trans, refl = trans @ inner, refl + trans @ refl @ inner
angle_first = reduced[0]
angle_last = (inverse_t[-1] - inverse_t[-2])/2.0**(log_tau[-1] - 1)
assert abs(angle_first - pi/4) < 1e-3
assert abs(angle_last - 2/pi) < 1e-4
angle_curve = CubicSpline(log_tau, reduced)
log_x = np.linspace(np.log(1e-14), np.log(60), 5000)
x_grid = np.exp(log_x)
weight = 2/np.sqrt(pi)*x_grid**1.5*np.exp(-x_grid)*(log_x[1] - log_x[0])


def angle_excess(l):
    tau = pi*l/(2*x_grid)
    h = angle_curve(np.clip(np.log2(tau), log_tau[0], log_tau[-1]))
    return np.sum(weight*tau*h/(1 + tau*h))/np.sum(weight/(1 + tau*h))


angle_ratio = (angle_excess(1e-8)/1e-8
               / ((angle_excess(2000) - angle_excess(1000))/1000))
assert abs(angle_ratio - 3*pi**2/8) < 0.01

# GaAs quantum-well example: rough typical inputs, SI internally.
q, hbar = const.e, const.hbar
temperature, mass_ratio = 77.0, 0.067
density_cm2, mobility_cm2, width_nm = 2e10, 5e4, 1000.0
mass = mass_ratio*const.m_e
kt = const.k*temperature
density, mobility, width = density_cm2*1e4, mobility_cm2*1e-4, width_nm*1e-9
speed = np.sqrt(2*kt/(pi*mass))
mean_path = 2*kt*mobility/(q*speed)
lambda0 = mean_path/1.5
g_ball = width*density*q**2*speed/(2*kt)
r_ball = 1/g_ball
state_density = mass*kt/(pi*hbar**2)
fugacity = density/state_density
# Ballistic conductance from an explicit sum over transverse modes.
k_modes = 2*pi*np.arange(-2000, 2001)/width
mode_sum = np.exp(-(hbar*k_modes)**2/(2*mass*kt)).sum()
assert abs(q**2/(pi*hbar)*fugacity*mode_sum/g_ball - 1) < 1e-8
# Drude mobility from the energy-dependent isotropic scattering time.
# The integral is dimensionless; the time scale multiplies it afterwards.
v_thermal = np.sqrt(2*kt/mass)
time_scale = 2*lambda0/(pi*v_thermal)
energy_factor = quad(lambda x: x*np.exp(-x)*np.sqrt(x), 0, 60,
                     epsabs=0, epsrel=1e-10, limit=200)[0]
drude = q/mass*time_scale*energy_factor
assert abs(drude/mobility - 1) < 1e-6
long_slope = 2*r_ball/(3*lambda0)*1e-9
assert abs(long_slope*density*q*mobility*width*1e9 - 1) < 1e-8

print(f"Slope ratio, s=0: {ratios[0.0]:.3f}; s=1/2: {ratios[0.5]:.3f}")
print(f"Slope ratio, s=1: {ratios[1.0]:.3f}")
print(f"Initial and long slopes of r(l): {first:.3f}, {last:.4f}")
print(f"Long-line intercept / R_b: {intercept:.4f}")
print(f"Single-energy angle factor: {angle_first/angle_last:.4f}")
print(f"Angle-resolved slope ratio, s=1: {angle_ratio:.3f}")
print(f"GaAs temperature: {temperature:.0f} K; mass: {mass_ratio} m_e")
print(f"Sheet density: {density_cm2:.1e} cm^-2")
print(f"Mobility: {mobility_cm2:.0f} cm2/Vs; width: {width_nm:.0f} nm")
print(f"Thermal energy: {kt/q:.5f} eV")
print(f"Injection speed: {speed*100:.3e} cm/s")
print(f"Mean path <lambda>: {mean_path*1e9:.1f} nm")
print(f"lambda0: {lambda0*1e9:.1f} nm = {lambda0*1e10:.0f} angstrom")
print(f"Ballistic resistance: {r_ball:.1f} ohm")
print(f"Long slope: {long_slope:.3f} ohm/nm")
print(f"Initial slope: {2*r_ball/lambda0*1e-9:.3f} ohm/nm")
print(f"Long-line intercept: {intercept*r_ball:.1f} ohm")
print("L(nm), l, R(ohm), addition(ohm), angles(ohm), slope/long slope")
for length_nm in (100, 200, 500, 1000, 2000, 10000):
    l = length_nm*1e-9/lambda0
    print(f"{length_nm:5d} {l:7.3f} {(1 + excess(l))*r_ball:9.1f} "
          f"{(1 + 2*l/3)*r_ball:9.1f} {(1 + angle_excess(l))*r_ball:9.1f} "
          f"{1.5*closed_slope(l):6.3f}")


def addition_error(log_l):
    l = np.exp(log_l)
    e = excess(l)
    return (e - 2*l/3)/(1 + e)


worst = minimize_scalar(lambda y: -addition_error(y), bounds=(-6, 5),
                        method="bounded")
print(f"Largest shortfall of addition: {-100*worst.fun:.2f} %")
print(f"Length at that shortfall: {np.exp(worst.x)*lambda0*1e9:.0f} nm")
l_fade = brentq(lambda l: 1.5*closed_slope(l) - 2.7, 1e-8, 1)
print(f"Slope ratio down to 2.7 at: {l_fade*lambda0*1e9:.3f} nm")

# Effects outside the model, sized for the same channel.
eta = np.log(np.expm1(density/state_density))


def fermi_moment(power):
    return quad(lambda u: 2*u**(2*power + 2)
                / (4*np.cosh((u*u - eta)/2)**2), 0, 8)[0]


degenerate_ratio = fermi_moment(1)*fermi_moment(-1)/fermi_moment(0)**2
print(f"Fermi level minus band edge: {eta*kt/q:.5f} eV")
print(f"Slope ratio with Fermi statistics: {degenerate_ratio:.3f}")
k_thermal = np.sqrt(2*mass*kt)/hbar
x_cut = (pi/(2*k_thermal*lambda0))**(2/3)
slow_share = erf(np.sqrt(x_cut))
slow_check = thermal_average(lambda x: (x < x_cut)/x, (np.sqrt(x_cut),))/2
assert abs(slow_share - slow_check) < 1e-6
clamped = (thermal_average(lambda x: max(x, x_cut), (np.sqrt(x_cut),))
           * thermal_average(lambda x: 1/max(x, x_cut), (np.sqrt(x_cut),)))
print(f"Energy where k*ell = 1: {x_cut*kt/q:.6f} eV")
print(f"Initial-slope share below it: {100*slow_share:.1f} %")
print(f"Slope ratio with path held constant below it: {clamped:.3f}")
barrier_ev, short_length = 0.05, 100e-9
omega_energy = hbar*np.sqrt(8*barrier_ev*q/(mass*short_length**2))
half = omega_energy/(2*kt)
tunnel = quad(lambda t: np.exp(-t)/(1 + np.exp(-pi*t/half)),
              -15, 45, points=[0], limit=200)[0]
assert abs(tunnel - half/np.sin(half)) < 1e-5
print(f"Assumed parabolic barrier: {barrier_ev:.3f} eV")
print(f"Tunnelling gain at 100 nm, parabola unbounded below: {100*(tunnel - 1):.2f} %")
phonon_ev, coupling = 0.036, 0.07
occupation = 1/np.expm1(phonon_ev*q/kt)
absorption = 2*coupling*phonon_ev*q/hbar*occupation
relaxation = mobility*mass/q
print(f"Rough phonon energy: {phonon_ev} eV; Frohlich coupling: {coupling}")
print(f"Phonon absorption / mobility rate: {100*absorption*relaxation:.2f} %")
above = gammaincc(1.5, phonon_ev*q/kt)
print(f"Ballistic current above phonon energy: {100*above:.2f} %")
well_nm, nonparabolicity = 10.0, 0.6
ground = (pi*hbar/(well_nm*1e-9))**2/(2*mass)
print(f"Well width: {well_nm:.0f} nm; nonparabolicity: {nonparabolicity} eV^-1")
print(f"Infinite-wall ground energy: {ground/q:.4f} eV")
print(f"Estimated mass increase: {200*nonparabolicity*ground/q:.1f} %")
print(f"Second-subband weight, half the ideal gap: {np.exp(-1.5*ground/kt):.1e}")
bias = 1e-4
bias_ratio = q*bias/kt
print(f"Bias: {bias:.1e} V; field at 100 nm: {bias/short_length*1e-8:.1e} MV/cm")
print(f"Current shortfall if bias lowers one contact only: "
      f"{100*(1 + np.expm1(-bias_ratio)/bias_ratio):.2f} %")
print("verified")
```

It prints:

```
Slope ratio, s=0: 1.000; s=1/2: 1.273
Slope ratio, s=1: 2.999
Initial and long slopes of r(l): 2.000, 0.6667
Long-line intercept / R_b: 1.6664
Single-energy angle factor: 1.2336
Angle-resolved slope ratio, s=1: 3.699
GaAs temperature: 77 K; mass: 0.067 m_e
Sheet density: 2.0e+10 cm^-2
Mobility: 50000 cm2/Vs; width: 1000 nm
Thermal energy: 0.00664 eV
Injection speed: 1.053e+07 cm/s
Mean path <lambda>: 630.1 nm
lambda0: 420.1 nm = 4201 angstrom
Ballistic resistance: 3932.9 ohm
Long slope: 6.242 ohm/nm
Initial slope: 18.725 ohm/nm
Long-line intercept: 6553.8 ohm
L(nm), l, R(ohm), addition(ohm), angles(ohm), slope/long slope
  100   0.238    5042.3    4557.0    5127.2  1.495
  200   0.476    5915.3    5181.2    6030.5  1.327
  500   1.190    8211.4    7053.6    8370.7  1.162
 1000   2.381   11690.0   10174.4   11881.5  1.083
 2000   4.761   18272.7   16415.9   18491.4  1.037
10000  23.805   68736.3   66347.9   68994.2  1.003
Largest shortfall of addition: 14.10 %
Length at that shortfall: 492 nm
Slope ratio down to 2.7 at: 0.758 nm
Fermi level minus band edge: -0.01443 eV
Slope ratio with Fermi statistics: 2.889
Energy where k*ell = 1: 0.000705 eV
Initial-slope share below it: 35.5 %
Slope ratio with path held constant below it: 2.281
Assumed parabolic barrier: 0.050 eV
Tunnelling gain at 100 nm, parabola unbounded below: 4.44 %
Rough phonon energy: 0.036 eV; Frohlich coupling: 0.07
Phonon absorption / mobility rate: 6.45 %
Ballistic current above phonon energy: 1.26 %
Well width: 10 nm; nonparabolicity: 0.6 eV^-1
Infinite-wall ground energy: 0.0561 eV
Estimated mass increase: 6.7 %
Second-subband weight, half the ideal gap: 3.1e-06
Bias: 1.0e-04 V; field at 100 nm: 1.0e-05 MV/cm
Current shortfall if bias lowers one contact only: 0.75 %
verified
```
